# Fermi Energy of a Nonparabolic Two-Dimensional Electron Gas

## Problem

Electrons in one subband of a semiconductor channel move freely in the plane. Their energy $E$, measured from the subband edge, is related to the in-plane wave number $k$ by the Kane dispersion

$$E(1+\alpha E)=\frac{\hbar^2k^2}{2m^*}. \tag{1}$$

Here $m^*=0.2\,m$ is the in-plane mass at the subband edge, $m$ is the free-electron mass, and $\alpha=0.5\ \mathrm{eV^{-1}}$ is the nonparabolicity. The sheet density is $n=10^{13}\ \mathrm{cm^{-2}}$. The dispersion is isotropic, each state holds two spins, the temperature is zero, and interactions do not alter (1).

(a) Estimate by scaling how far the Fermi energy lies below the value for $\alpha=0$, at the same density and edge mass.

(b) Find the exact result within this model and compare the two.

(c) Decide when the result can be used for a GaN transistor channel.

The algebra is in Gaussian units.

## First estimate by scaling

The parabolic gas sets the energy scale. In a periodic square of area $A$, each allowed wave vector occupies an area $(2\pi)^2/A$ of $k$ space. Filling a circle of radius $k_F$ with two spins per wave vector gives

$$n=\frac{2}{(2\pi)^2}\,\pi k_F^2=\frac{k_F^2}{2\pi},\qquad k_F^2=2\pi n. \tag{2}$$

For $\alpha=0$ the energy at the edge of the circle is therefore

$$E_p=\frac{\hbar^2k_F^2}{2m^*}=\frac{\pi\hbar^2n}{m^*}. \tag{3}$$

At a given $\alpha$, the one dimensionless number that can be formed from $\alpha$, $n$ and $\hbar^2/m^*$, apart from functions of itself, is

$$x=\alpha E_p .$$

The fractional lowering must be a function of $x$ that vanishes at $x=0$. To find its leading coefficient, write (1) at $k_F$ as $E=E_p-\alpha E^2$. The last term is small, so $E$ in it may be replaced by $E_p$:

$$E_F\approx E_p-\alpha E_p^2,\qquad \frac{E_p-E_F}{E_p}\approx x. \tag{4}$$

Now the numbers. The density is $0.1\ \mathrm{nm^{-2}}$, so $k_F=\sqrt{2\pi\times0.1}=0.793\ \mathrm{nm^{-1}}$. With $\hbar^2/2m=0.0381\ \mathrm{eV\,nm^2}$,

$$E_p=\frac{0.0381\times2\pi\times0.1}{0.20}\ \mathrm{eV}=119.7\ \mathrm{meV},$$

$$x=0.5\times0.1197=0.0598 .$$

The estimate is a lowering of 6.0 percent. The replacement of $E$ by $E_p$ made the correction term too large, so the true lowering must be smaller.

## Exact solution

### Filling the states

Equation (2) counts wave vectors and does not contain the dispersion. It does assume that the occupied states form a filled circle, which requires $E$ to rise with $k$. Differentiating (1) with respect to $k$ gives

$$(1+2\alpha E)\frac{dE}{dk}=\frac{\hbar^2k}{m^*}. \tag{5}$$

For $E\geq0$ and $\alpha>0$ the bracket is positive, so $dE/dk>0$ for every $k>0$. The circle is filled, and its radius is the same as in the parabolic gas. The right-hand side of (1) at $k_F$ is then $E_p$, and

$$E_F(1+\alpha E_F)=E_p. \tag{6}$$

This is the quadratic equation $\alpha E_F^2+E_F-E_p=0$, with roots

$$E_\pm=\frac{-1\pm\sqrt{1+4\alpha E_p}}{2\alpha}.$$

The upper sign gives a positive energy that tends to $E_p$ as $\alpha\to0$. The lower sign gives an energy below $-1/\alpha$, and its meaning follows from the origin of (1). Consider two bands separated by a gap $1/\alpha$ and coupled by a term $Pk$:

$$H=\begin{pmatrix}0&Pk\\Pk&-1/\alpha\end{pmatrix}.$$

The condition $\det(H-E)=0$ reads $E(E+1/\alpha)=P^2k^2$. Multiplied by $\alpha$, it becomes (1) if $\alpha P^2=\hbar^2/2m^*$. The negative root is the lower band, which is not the one being filled. Hence

$$\boxed{E_F=\frac{\sqrt{1+4\alpha E_p}-1}{2\alpha}},\qquad E_p=\frac{\pi\hbar^2n}{m^*}. \tag{7}$$

### The fractional lowering

Define $\delta=1-E_F/E_p$. Equation (6) gives $E_F/E_p=1/(1+\alpha E_F)$, so

$$\delta=1-\frac{1}{1+\alpha E_F}=\frac{\alpha E_F}{1+\alpha E_F}. \tag{8}$$

For the present numbers $\sqrt{1+4x}=1.1133$. Since $2\alpha=1\ \mathrm{eV^{-1}}$, (7) gives

$$E_F=113.3\ \mathrm{meV},\qquad E_p-E_F=6.4\ \mathrm{meV},$$

$$\delta=\frac{0.0566}{1.0566}=5.4\ \text{percent}.$$

The Fermi energy is thus about 5 percent below its parabolic value.

This can be checked without (7). Take a periodic square of side $2\ \mathrm{\mu m}$, which holds $4\times10^5$ electrons at this density. Diagonalizing $H$ at each allowed wave vector and filling the upper-band states from the bottom puts the last electron at 113.26 meV. Equation (7) gives 113.28 meV. The small difference is of the kind expected from filling a discrete lattice of points instead of a smooth disc.

### Why the level falls

Let $N(E)$ be the density of electrons that fit below energy $E$. From (2) and (1),

$$N(E)=\frac{k^2}{2\pi}=D_0E(1+\alpha E),\qquad D_0=\frac{m^*}{\pi\hbar^2}. \tag{9}$$

Its derivative is the density of states,

$$D(E)=D_0(1+2\alpha E). \tag{10}$$

Here $D_0=8.35\times10^{13}\ \mathrm{eV^{-1}\,cm^{-2}}$. The parabolic gas has the constant density of states $D_0$. The Kane gas offers more states in each energy interval above the edge, so the same electrons fit below a lower level.

The same factor appears in the mass. If the mass at energy $E$ is defined as momentum over velocity, with velocity $\hbar^{-1}dE/dk$, then (5) gives

$$m(E)=\frac{\hbar^2k}{dE/dk}=m^*(1+2\alpha E). \tag{11}$$

At the Fermi level it is $0.223\,m$, which is 11 percent above the edge value. The energy falls by only about half that fraction because the filling depends on the density of states averaged from the edge to $E_F$. The average of $1+2\alpha E$ over this interval is $1+\alpha E_F$, the factor by which $E_p$ exceeds $E_F$ in (6).

## Comparison of the estimate with the exact result

The estimate gave 5.98 percent and the exact lowering is 5.36 percent. The ratio follows from (6) and (8):

$$\frac{x}{\delta}=\frac{\alpha E_F(1+\alpha E_F)}{\alpha E_F/(1+\alpha E_F)}=(1+\alpha E_F)^2=(1.0566)^2=1.12. \tag{12}$$

The estimate is therefore 12 percent too large relative to the lowering itself. Relative to the Fermi energy, the error is only about 0.7 percent.

To improve the estimate, insert $E_F=E_p(1-\delta)$ in (6) and divide by $E_p$:

$$(1-\delta)+x(1-\delta)^2=1,\qquad \delta=x(1-\delta)^2. \tag{13}$$

Since $0<\delta<1$, this shows at once that $\delta<x$. Replacing $\delta$ on the right by the larger number $x$ (for $x<1$) makes the right side smaller, so

$$x(1-x)^2<\delta<x. \tag{14}$$

For $x=0.0598$ the lower bound is 5.3 percent and the upper bound is 6.0 percent.

Equation (13) also generates the power series. Start with $\delta=x+O(x^2)$. Then $(1-\delta)^2=1-2x+O(x^2)$, and $\delta=x-2x^2+O(x^3)$. With this value,

$$(1-x+2x^2)^2=1-2x+(1+4)x^2+O(x^3),$$

and therefore

$$\delta=x-2x^2+5x^3+O(x^4). \tag{15}$$

Two terms give 5.27 percent and three give 5.38 percent, on either side of the exact 5.36 percent. The square root in (7) has its branch point at $x=-1/4$, so the series converges for $|x|<1/4$. The present value is well inside that range.

### The opposite limit

For $x\gg1$ the 1 in the bracket of (6) is negligible, and

$$E_F\approx\sqrt{\frac{E_p}{\alpha}}=\frac{\hbar k_F}{\sqrt{2m^*\alpha}}. \tag{16}$$

The energy is then linear in $k_F$ and grows as $\sqrt n$ instead of $n$. The velocity tends to the constant $1/\sqrt{2m^*\alpha}$, which is $P/\hbar$ in the two-band matrix. This is a limit of the model: at energies comparable with the gap, a real semiconductor has further bands that (1) omits.

### The density at which the lowering is 5 percent

Setting $\delta=1/20$ in (8) gives $20\alpha E_F=1+\alpha E_F$, or $\alpha E_F=1/19$. Then (6) gives

$$\alpha E_p=\frac1{19}\left(1+\frac1{19}\right)=\frac{20}{361},\qquad n=D_0E_p=\frac{20D_0}{361\,\alpha}. \tag{17}$$

The result is $n=9.26\times10^{12}\ \mathrm{cm^{-2}}$, close to the density of the problem.

### What is held fixed

The sign of the effect depends on which mass is used for the parabolic reference. Suppose that the mass is known at the Fermi level, as $m_F=m^*(1+2\alpha E_F)$, and is inserted in the parabolic formula. The reference becomes

$$E_p'=\frac{\pi\hbar^2n}{m_F}=\frac{E_p}{1+2\alpha E_F}=\frac{E_F(1+\alpha E_F)}{1+2\alpha E_F},$$

so that

$$\frac{E_F}{E_p'}=\frac{1+2\alpha E_F}{1+\alpha E_F}=1+\frac{\alpha E_F}{1+\alpha E_F}=1+\delta. \tag{18}$$

The Kane Fermi energy now lies 5.4 percent above the reference. A heavy mass taken from the top of the filled states overestimates the density of states below. The lowering in the problem refers to a fixed edge mass.

## Use for a GaN channel

An edge mass near $0.2\,m$ and a density near $10^{13}\ \mathrm{cm^{-2}}$ are roughly typical of GaN high-electron-mobility transistors. The nonparabolicity is less certain. Identifying $1/\alpha$ with a rough GaN gap of 3.4 eV gives $\alpha=0.29\ \mathrm{eV^{-1}}$ and a lowering of 3.3 percent, so the given $\alpha$ is high by that simple measure. The matrix $H$ also omits the free-electron term $\hbar^2k^2/2m$ on its diagonal. Keeping it at the same edge mass gives $\alpha\approx(1-m^*/m)^2/E_g\approx0.19\ \mathrm{eV^{-1}}$, with $E_g$ the gap, and a lowering of 2.1 percent. Real channels can also break the assumption of a single subband, and the mass quoted for them may be a bulk mass. With the given $\alpha$ and an impenetrable interface, the second point can move the lowering to about 14 percent, as shown below; a smaller $\alpha$ or a finite barrier gives less.

### One subband

The second subband stays empty at zero temperature if its edge lies more than $E_F$ above the first. The spacing depends on the field that presses the electrons against the interface. By Gauss's law the electron sheet contributes

$$F_s=\frac{4\pi en}{\varepsilon}, \tag{19}$$

which is 2.0 MV/cm for a rough permittivity $\varepsilon=9$. This contribution falls to zero on the far side of the electrons. A back barrier can leave a residual field there, taken here as 0.5 MV/cm.

The spacing was computed in the Hartree approximation, with all electrons placed in the first subband, a parabolic mass of $0.2\,m$, an impenetrable interface and a second wall 20 nm away. With the residual field it is 183 meV, above $E_F=113$ meV, so the assumption is consistent. A finite barrier of 0.5 eV lowers this to about 175 meV, and a local-density exchange-correlation term raises it to about 205 meV, so the conclusion does not depend on these choices. Without the residual field it is 57 meV. This value depends on the second wall (63 meV at 15 nm, 51 meV at 80 nm), and a local-density exchange-correlation term raises it to about 88 meV, but it stays below $E_F$ in each case. The second subband would then lie below the supposed Fermi level, and (7) could not be used with the whole density $n$. The electrons would have to be shared between subbands with a common Fermi level. In this Hartree model the spacing equals $E_F$ at a residual field of about 0.15 MV/cm, and the one-subband result needs a larger field.

### Which edge mass

The mass in (1) is the in-plane mass at the subband edge. It differs from the bulk edge mass $m_b$ because motion across the well already carries kinetic energy. In a potential $V(z)$, a simple Kane equation for the envelope $\psi(z)$ is

$$\left[\frac{p_z^2}{2m_b}-(E-V)\bigl(1+\alpha(E-V)\bigr)\right]\psi=-w\psi,\qquad w=\frac{\hbar^2k^2}{2m_b}. \tag{20}$$

In this paragraph $E$ is the total energy, including confinement. For a given $E$, the operator on the left is Hermitian with eigenvalue $-w$. The derivative of an eigenvalue is the expectation value of the derivative of the operator, so

$$\frac{dw}{dE}=1+2\alpha\langle E-V\rangle. \tag{21}$$

Near the subband edge, $E$ therefore rises with $w$ at the reduced rate $1/(1+2\alpha\langle E-V\rangle)$. To leading order in $\alpha$, $\langle E-V\rangle$ is the mean kinetic energy $\langle T_z\rangle$ across the well, and

$$m^*\approx m_b(1+2\alpha\langle T_z\rangle). \tag{22}$$

In the well with the residual field $\langle T_z\rangle=112$ meV, which gives a factor of 1.11. Solving (20) numerically in the same fixed potential also gives 1.11. If 0.2 is the bulk mass, the subband-edge mass is thus about $0.22\,m$. Keeping $\alpha$ unchanged in (7), the Fermi energy becomes 102.5 meV, and solving (20) directly at $k_F$ gives 102.7 meV, some 14 percent below the $E_p$ computed with $0.2\,m$. In this hard-wall model confinement matters more than the in-plane nonparabolicity. The size depends on the assumptions. The lowering is 9 percent for $\alpha=0.29\ \mathrm{eV^{-1}}$ and 6 percent for $\alpha=0.19\ \mathrm{eV^{-1}}$. A finite barrier of 0.5 eV with the same mass and $\alpha=0.5\ \mathrm{eV^{-1}}$ reduces $\langle T_z\rangle$ to about 60 meV and the lowering to about 10 percent, and the two effects are then comparable. The lowering of about 5 percent is measured from a parabolic gas with the subband-edge mass, not with the bulk mass.

### Room temperature

At 300 K the thermal energy is $k_BT=25.9$ meV, and the chemical potential $\mu$ replaces the Fermi energy. For the parabolic gas the constant density of states gives

$$n=D_0\int_0^\infty\frac{dE}{e^{(E-\mu)/k_BT}+1}=D_0k_BT\ln\left(1+e^{\mu/k_BT}\right),$$

$$\mu=k_BT\ln\left(e^{E_p/k_BT}-1\right). \tag{23}$$

This is 119.4 meV, hardly below $E_p$. In the Kane gas the density of states rises with energy. Thermal excitation at fixed $\mu$ would then add more electrons above $\mu$ than it removes below, so $\mu$ must fall to keep $n$ fixed. The Sommerfeld expansion gives the leading shift

$$\mu-E_F\approx-\frac{\pi^2}{6}(k_BT)^2\frac{D'(E_F)}{D(E_F)}=-\frac{\pi^2}{6}(k_BT)^2\frac{2\alpha}{1+2\alpha E_F}, \tag{24}$$

which is about $-1.0$ meV. Numerical integration with the full Fermi function gives $\mu=112.0$ meV, a shift of $-1.3$ meV. The expansion leaves out the effect of the band bottom, which already lowers the parabolic value by about 0.25 meV. The lowering between the two dispersions at 300 K is 6.2 percent.

The second subband also acquires some electrons. With its edge at $\Delta=183$ meV, the expression for $n$ just above (23), with $\mu$ replaced by $\mu-\Delta$, gives $1.3\times10^{11}\ \mathrm{cm^{-2}}$, or 1.3 percent of $n$. This estimate holds $\mu$ fixed and uses the edge density of states.

### Exchange

Interactions change the energy between the subband edge and the Fermi level. For a layer of zero thickness with static Thomas–Fermi screening, the exchange energy of a state is

$$\Sigma(\mathbf k)=-\int_{k'<k_F}\frac{d^2k'}{(2\pi)^2}\,\frac{2\pi e^2}{\varepsilon(|\mathbf k-\mathbf k'|+q_s)},\qquad q_s=\frac{2m^*e^2}{\varepsilon\hbar^2}. \tag{25}$$

Without screening, use polar coordinates for $\mathbf q=\mathbf k'-\mathbf k$, whose area element $q\,dq\,d\theta$ cancels the $1/q$. At $k=0$ the radius runs to $k_F$, and $\Sigma(0)=-e^2k_F/\varepsilon$. At $k=k_F$ it runs to $2k_F\cos\theta$ for $|\theta|<\pi/2$, and

$$\Sigma(k_F)=-\frac{e^2}{2\pi\varepsilon}\int_{-\pi/2}^{\pi/2}2k_F\cos\theta\,d\theta=-\frac{2e^2k_F}{\pi\varepsilon}.$$

The subband edge is lowered more than the Fermi level, so the occupied band widens by

$$\Sigma(k_F)-\Sigma(0)=\frac{e^2k_F}{\varepsilon}\left(1-\frac2\pi\right), \tag{26}$$

or 46 meV. With $q_s=0.84\ \mathrm{nm^{-1}}$, numerical integration of (25) reduces this to 7 meV. This $q_s$ uses the edge density of states; the larger value at the Fermi level would screen somewhat more strongly. The widening is comparable with the Kane lowering of 6.4 meV and opposite in sign. It is an estimate of size. The electrons lie about 1.8 nm from the interface on average, more than $1/k_F=1.3$ nm, and including the form factor of the Hartree wave function in both the interaction and the screening changes 7 meV to about 10 meV. Dynamic screening and other correlation effects are omitted. It shows that a measured occupied bandwidth would not by itself isolate the nonparabolic shift. The 5 percent is a statement about the dispersion (1) with its parameters given, and the numerical output lists the values on which these comparisons rest.

## Computed results

```
edge mass: 0.20 m
nonparabolicity alpha: 0.50 1/eV
sheet density: 1.00e+13 cm^-2
hbar^2/(2m): 0.03810 eV nm^2
Fermi wave number: 0.7927 1/nm
edge density of states: 8.3546e+13 1/(eV cm^2)
parabolic Fermi energy E_p: 119.69 meV
x = alpha E_p: 0.05985
sqrt(1 + 4x): 1.11328
Kane Fermi energy E_F: 113.28 meV
E_F from filling the box: 113.26 meV
alpha E_F: 0.05664
lowering E_p - E_F: 6.42 meV
fractional lowering: 5.36 %
first-order lowering x: 5.98 %
second-order lowering x - 2x^2: 5.27 %
third-order x - 2x^2 + 5x^3: 5.38 %
mass at the Fermi level: 0.2227 m
density for exactly 5 % lowering: 9.257e+12 cm^-2
temperature of use: 300 K
thermal energy: 25.85 meV
parabolic chemical potential, warm: 119.44 meV
Kane chemical potential, warm: 111.99 meV
fractional lowering, warm: 6.23 %
rough permittivity: 9.0
residual field: 0.50 MV/cm
field of the electron sheet: 2.01 MV/cm
subband spacing with residual field: 183 meV
subband spacing without it: 57 meV
second-subband density, warm: 1.3e+11 cm^-2
second-subband share, warm: 1.3 %
kinetic energy across the well: 112 meV
first-order mass factor 1 + 2 alpha T_z: 1.112
mass factor from Kane equation in well: 1.111
E_F if 0.2 is the bulk mass: 102.5 meV
its lowering below E_p: 14.4 %
screening wave number: 0.840 1/nm
unscreened exchange widening: 46 meV
screened exchange widening: 7.0 meV
rough GaN gap: 3.4 eV
alpha = 1/gap: 0.294 1/eV
fractional lowering with that alpha: 3.29 %
```
